# Vacancy–Dopant Attraction in Hafnia: Continuum Estimate and First Corrections: a numerical check

```python
"""
Result under test: an oxygen vacancy (+2e) and a trivalent dopant on a
hafnium site (-1e), a distance d apart in a continuum of static relative
permittivity eps, attract with binding energy
    B = 2 e^2 / (4 pi eps0 eps d), about 0.6 eV for d = 0.22 nm, eps = 22.
Also sized: short-range screening, neighbour shell, applied field,
metal electrodes, temperature and crowding.
Symbols: A = B*d (eV nm), lam = screening length of the lattice (nm),
eps_el = electronic permittivity, L = film thickness (nm).
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import k0

# Inputs: the posed estimate and rough typical values for a hafnia gate film
d = 0.22
eps = 22.0
eps_el = 4.5
film = 5.0
field_MV_cm = 2.0
T_use, T_anneal = 358.0, 1200.0

e = const.e
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
kB = const.k / e                                     # eV/K
z_vac = 0 - (-2)
z_dop = 3 - 4
A = -z_vac * z_dop * coulomb / eps
B = A / d

# Fluorite lattice of formal point ions, scaled to cation-anion distance d
a = 4 * d / np.sqrt(3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
anion_basis = np.array([[x, y, z] for x in (.25, .75)
                        for y in (.25, .75) for z in (.25, .75)])
cells = np.array([[i, j, k] for i in (-1, 0, 1)
                  for j in (-1, 0, 1) for k in (-1, 0, 1)])
cations = a * (cells[:, None, :] + fcc).reshape(-1, 3)
anions = a * (cells[:, None, :] + anion_basis).reshape(-1, 3)
vac_site = a * np.array([.25, .25, .25])
cation_dist = np.linalg.norm(cations - vac_site, axis=1)
shells, counts = np.unique(np.round(cation_dist, 8), return_counts=True)
assert abs(shells[0] - d) < 1e-7 and counts[0] == 4
assert abs(shells[1] - d * np.sqrt(11 / 3)) < 1e-7 and counts[1] == 12
d2 = shells[1]
B2 = A / d2

# Effective charges: four total energies of the point-ion cluster
sites = np.vstack([cations, anions])
i_dop = int(np.argmin(cation_dist))
i_vac = len(cations) + int(np.argmin(np.linalg.norm(anions - vac_site, axis=1)))
separation = np.linalg.norm(sites[:, None, :] - sites[None, :, :], axis=2)
np.fill_diagonal(separation, np.inf)


def cluster_energy(with_vacancy, with_dopant):
    charge = np.r_[4.0 * np.ones(len(cations)), -2.0 * np.ones(len(anions))]
    if with_vacancy:
        charge[i_vac] = 0.0
    if with_dopant:
        charge[i_dop] = 3.0
    return 0.5 * coulomb * charge @ (1 / separation) @ charge


pair_vacuum = (cluster_energy(True, True) - cluster_energy(True, False)
               - cluster_energy(False, True) + cluster_energy(False, False))
assert abs(pair_vacuum - z_vac * z_dop * coulomb / d) < 1e-6


# Coulomb law from the overlap of the two fields, integrated over all space
def flux_through_shell(r):
    """Flux of a unit inverse-square field centred at distance 1."""
    def integrand(theta):
        # squared distance in a form free of cancellation near the source
        s2 = (r - 1)**2 + 4 * r * np.sin(theta / 2)**2
        radial = (r - 1) + 2 * np.sin(theta / 2)**2
        return 2 * np.pi * r**2 * np.sin(theta) * radial / s2**1.5
    return quad(integrand, 0, np.pi, epsabs=1e-10, epsrel=1e-10, limit=300)[0]


nodes, weights = np.polynomial.legendre.leggauss(12)
t, w = (nodes + 1) / 2, weights / 2
inner = sum(wi * flux_through_shell(ti) / ti**2 for ti, wi in zip(t, w))
outer = sum(wi * flux_through_shell(1 / ti) for ti, wi in zip(t, w))
d_m = d * 1e-9
prefactor = z_vac * z_dop * e**2 / (16 * np.pi**2 * const.epsilon_0 * eps)
W_field = prefactor * (inner + outer) / d_m / e
assert abs(inner) < 1e-5 and abs(W_field + B) < 1e-6
assert round(B, 1) == 0.6


# Short-range screening in a smooth, isotropic model of eps(k) that can only
# raise B; a real lattice can overscreen and lower it.
# Closed form against the wavevector integral
def B_nonlocal(lam):
    extra = (1 / eps_el - 1 / eps) * np.exp(-d / lam)
    return 2 * coulomb / d * (1 / eps + extra)


gx, gw = np.polynomial.legendre.leggauss(16)
starts = np.pi * np.arange(2000)
x = (starts[:, None] + np.pi * (gx + 1) / 2).ravel()
wx = np.tile(np.pi * gw / 2, len(starts))
lams = (0.05, 0.10, 0.20)
for lam in lams:
    # the constant part of 1/eps(k) gives the bare 1/d law exactly
    lattice = np.sum(wx * np.sin(x) / x / (1 + (x * lam / d)**2)) * 2 / np.pi
    B_k = 2 * coulomb / d * (1 / eps_el - (1 / eps_el - 1 / eps) * lattice)
    assert abs(B_k - B_nonlocal(lam)) < 1e-6

# Applied field pulling the vacancy straight away from the fixed dopant
field = 0.1 * field_MV_cm                            # V/nm
pull = z_vac * field                                 # eV/nm
r_top = np.sqrt(A / pull)
barrier = B + pull * d - 2 * np.sqrt(A * pull)
top = minimize_scalar(lambda r: A / r + pull * r, bounds=(d, film),
                      method="bounded", options={"xatol": 1e-10})
barrier_numeric = -top.fun - (-A / d - pull * d)
assert d < r_top < film
assert abs(top.x - r_top) < 1e-5 and abs(barrier_numeric - barrier) < 1e-9

# Metal electrodes, pair at mid-film and parallel to them (nearer to one the
# reduction is larger): image sum against an expansion in film modes
n = np.arange(1, 20001)
terms = 2.0 * (-1.0)**n / np.sqrt(d**2 + (n * film)**2)
terms[-1] *= 0.5                                     # speeds up convergence
B_film = A * (1 / d + terms.sum())
odd = np.arange(1, 2001, 2)
B_modes = A * 4 / film * k0(odd * np.pi * d / film).sum()
assert abs(B_film - B_modes) < 1e-7
image_estimate = 2 * A * np.log(2) / film
assert abs(image_estimate / (B - B_film) - 1) < 0.01

# Linear response, temperature and crowding
field_at_dopant = z_vac * coulomb / (eps * d**2) * 10   # MV/cm
r_thermal = {T: A / (kB * T) for T in (T_use, T_anneal)}
cation_density = 4 / a**3
crowded = 1 / (4 * np.pi / 3 * r_thermal[T_anneal]**3) / cation_density

print(f"Distance d: {d:.2f} nm; static permittivity: {eps:.0f}")
print(f"Effective charges: vacancy {z_vac:+d} e, dopant {z_dop:+d} e")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV nm")
print(f"Pair energy without screening: {pair_vacuum:.2f} eV")
print(f"A = B d: {A:.4f} eV nm")
print(f"Binding energy B: {B:.3f} eV = {B*e/const.value('Hartree energy'):.4f} hartree")
print(f"W from integrated field overlap: {W_field:.3f} eV")
for other_eps in (18, 26):
    print(f"B with permittivity {other_eps}: {A*eps/other_eps/d:.3f} eV")
for other_d in (0.20, 0.24):
    print(f"B with distance {other_d:.2f} nm: {A/other_d:.3f} eV")
print(f"Electronic permittivity: {eps_el:.1f}")
print(f"B with electronic screening only: {A*eps/eps_el/d:.2f} eV")
for lam in lams:
    print(f"B with screening length {lam:.2f} nm: {B_nonlocal(lam):.2f} eV")
print(f"Vacancy field at dopant: {field_at_dopant:.1f} MV/cm")
print(f"Cubic lattice constant for this d: {a:.3f} nm")
print(f"Cations in first and second shell: {counts[0]}, {counts[1]}")
print(f"Second-shell distance: {d2:.3f} nm")
print(f"B in second shell: {B2:.3f} eV; first minus second: {B-B2:.3f} eV")
print(f"Film thickness: {film:.1f} nm; applied field: {field_MV_cm:.1f} MV/cm")
print(f"Voltage across film: {field*film:.2f} V")
print(f"Force on vacancy, 2eF: {pull:.2f} eV/nm")
print(f"Barrier top in field: {r_top:.3f} nm")
print(f"Electrostatic escape barrier in field: {barrier:.3f} eV")
print(f"B midway between metal electrodes: {B_film:.3f} eV")
print(f"Reduction by electrodes: {B-B_film:.3f} eV")
print(f"Simple estimate of that reduction: {image_estimate:.3f} eV")
for T in (T_use, T_anneal):
    print(f"At {T:.0f} K: kT = {kB*T:.4f} eV, B/kT = {B/(kB*T):.1f}")
    print(f"  exp(B/kT) = {np.exp(B/(kB*T)):.1e}, A/kT = {r_thermal[T]:.2f} nm")
print(f"Cation density: {cation_density:.1f} per nm^3")
print(f"Crowding dopant fraction at {T_anneal:.0f} K: {100*crowded:.2f} % of cations")
print("all good")
```

Running it gives:

```
Distance d: 0.22 nm; static permittivity: 22
Effective charges: vacancy +2 e, dopant -1 e
e^2/(4 pi eps0): 1.4400 eV nm
Pair energy without screening: -13.09 eV
A = B d: 0.1309 eV nm
Binding energy B: 0.595 eV = 0.0219 hartree
W from integrated field overlap: -0.595 eV
B with permittivity 18: 0.727 eV
B with permittivity 26: 0.503 eV
B with distance 0.20 nm: 0.655 eV
B with distance 0.24 nm: 0.545 eV
Electronic permittivity: 4.5
B with electronic screening only: 2.91 eV
B with screening length 0.05 nm: 0.62 eV
B with screening length 0.10 nm: 0.85 eV
B with screening length 0.20 nm: 1.37 eV
Vacancy field at dopant: 27.0 MV/cm
Cubic lattice constant for this d: 0.508 nm
Cations in first and second shell: 4, 12
Second-shell distance: 0.421 nm
B in second shell: 0.311 eV; first minus second: 0.284 eV
Film thickness: 5.0 nm; applied field: 2.0 MV/cm
Voltage across film: 1.00 V
Force on vacancy, 2eF: 0.40 eV/nm
Barrier top in field: 0.572 nm
Electrostatic escape barrier in field: 0.225 eV
B midway between metal electrodes: 0.559 eV
Reduction by electrodes: 0.036 eV
Simple estimate of that reduction: 0.036 eV
At 358 K: kT = 0.0309 eV, B/kT = 19.3
  exp(B/kT) = 2.4e+08, A/kT = 4.24 nm
At 1200 K: kT = 0.1034 eV, B/kT = 5.8
  exp(B/kT) = 3.2e+02, A/kT = 1.27 nm
Cation density: 30.5 per nm^3
Crowding dopant fraction at 1200 K: 0.39 % of cations
all good
```
